Choosing defect supercells by the largest shortest image distance

In a tetragonal crystal whose primitive cell has perpendicular edges a, a, c, a supercell whose edges are not parallel to the crystal axes can hold the periodic images of a defect farther apart than any axis-parallel supercell with the same number N of primitive cells. For N = 2 this happens if and only if c > a/2. For every ratio c/a there are larger sizes at which it happens too. The best cell of a given size is found by a finite search: list the Hermite normal forms of determinant N, find the shortest lattice vector of each, and keep the form for which that vector is longest. For rutile TiO₂ with N = 24, or 144 atoms, the search raises the shortest image distance from 0.920 to 1.287 nm at the same number of atoms.

**What goes wrong with the axis-parallel cell**

A calculation with periodic boundary conditions repeats a defect at every supercell lattice vector. The images of a vacancy are displaced from it by these vectors whichever site it occupies, so the shortest nonzero one, of length d, is the distance to the nearest image. An isolated defect calls for a large d, while the cost of the calculation grows with N.

The naive choice repeats the primitive cell n₁, n₂ and n₃ times along the axes. Call such a cell diagonal. Its edges are perpendicular, so

d = min(n₁a, n₂a, n₃c), N = n₁n₂n₃.

The product of the three edges is the supercell volume V = Na²c. The smallest of three positive numbers cannot exceed their geometric mean, hence

d ≤ V^(1/3) for every diagonal cell.

This is the first defect of the scheme: even a perfect cube reaches no more than V^(1/3). The second is that N must be split into three integers, so the edges are seldom equal. Take rough rutile values, a = 0.46 nm and c = 0.30 nm. The best diagonal cells with N = 16, 24 and 32 all have d = 2a = 0.920 nm. Doubling the number of atoms from 96 to 192 buys no distance at all, because one edge along a remains two cells long.

The cure is to let the edges tilt. Stacking boxes with a sideways shift changes neither their volume nor their content, but a well-chosen shift can move the nearest images apart. The question is how to examine all such shifts without omission or repetition.

**Listing every superlattice once**

Write the supercell edges, in units of the primitive edges, as the rows of an integer matrix H with |det H| = N. A lattice vector is m = (m₁,m₂,m₃), with squared length

|m|² = a²(m₁² + m₂²) + c²m₃².

Many matrices describe the same superlattice. Exchanging two rows, reversing the sign of a row, or adding an integer multiple of one row to another changes the edges but not the set of their integer combinations, since each operation can be undone by another of the same kind.

These operations bring H to a standard form. Euclid's algorithm on the first column leaves one positive entry p at the top and zeros below. The same procedure on the second and third rows leaves a positive s in the second column and a zero below it. The last diagonal entry is made positive and called u. Subtracting multiples of the second row from the first brings the entry above s into the range 0 to s−1. Subtracting multiples of the third row then brings the two entries above u into the range 0 to u−1, without disturbing the first two columns. The result is the Hermite normal form

row 1 = (p, q, r)
row 2 = (0, s, t)
row 3 = (0, 0, u)

psu = N, 0 ≤ q < s, 0 ≤ r < u, 0 ≤ t < u.

Two different forms cannot give the same superlattice. The superlattice itself fixes p as the smallest positive first component of its vectors, s as the smallest positive second component among vectors with m₁ = 0, and u as the smallest positive third component among those with m₁ = m₂ = 0. Suppose two forms share these numbers and the superlattice. The difference of their second rows is (0, 0, t−t′), which belongs to the superlattice, so t−t′ is a multiple of u. Since |t−t′| < u, it vanishes. The difference of the first rows is (0, q−q′, r−r′). Its second component is a multiple of s and smaller than s in magnitude, so q = q′, and then r = r′ by the argument used for t.

For given p, s and u there are s choices of q and u choices each of r and t. The number of superlattices is therefore

n(N) = Σ s u², summed over all psu = N.

For N = 2 the triples (2,1,1), (1,2,1) and (1,1,2) contribute 1 + 2 + 4 = 7. For N = 24 the sum is 2015. Since the list is complete, its best member is the best supercell of that size, with no restriction on angles.

The form also tells how to fill the cell with atoms. Subtracting multiples of rows 1, 2 and 3 in turn brings any primitive lattice vector to a unique (i,j,k) with 0 ≤ i < p, 0 ≤ j < s and 0 ≤ k < u. Copying the primitive basis to these N positions gives the supercell content. It is the content of a p × s × u box, and q, r and t are the shifts with which the boxes are stacked.

**Finding the shortest vector safely**

The rows of a normal form may be long and nearly parallel, so the shortest row need not be the shortest vector. It is safer to go through the primitive lattice vectors in order of length and ask which is the first to belong to the superlattice. Membership means m = n₁(row 1) + n₂(row 2) + n₃(row 3) with integer coefficients. Reading the three components in turn gives

n₁ = m₁/p
n₂ = (m₂ − n₁q)/s
n₃ = (m₃ − n₁r − n₂t)/u.

The vector belongs if all three divisions leave no remainder.

The search needs a radius at which it may stop. Put a sphere of diameter d around the defect and each image. No two centres are closer than d, so the spheres do not overlap, and there is one sphere per volume V:

(4π/3)(d/2)³ = πd³/6 ≤ V, so d ≤ (6V/π)^(1/3).

This is an upper bound, not a value that a lattice must reach. A ball of this radius has volume (4π/3)(6V/π) = 8V. As V holds N primitive cells, the ball contains about 8N primitive lattice vectors. For rutile with N = 24 there are 188 nonzero ones, so the whole search takes at most 2015 × 188, or about 380,000, membership tests.

Several forms may share the largest d. A sensible rule then prefers the fewest images at that distance, and after that the largest number of point operations preserved by the superlattice. If a² and c² are entered as integers, in pm², the ties are recognized without rounding error.

**The smallest case, solved completely**

The seven superlattices of N = 2 show why a tilt helps. A superlattice of index 2 divides the primitive lattice into two classes, itself and one shifted copy. Twice any lattice vector lies in the superlattice, so only the parities of m₁, m₂ and m₃ matter. The superlattice is the set of m for which w·m is even, where w is one of the seven nonzero vectors with components 0 or 1.

For w = (1,0,0) or (0,1,0) the cell is diagonal, with one edge a doubled, and d = min(a,c). For w = (0,0,1) the edge c is doubled, and d = min(a,2c). The latter is never smaller, so the best diagonal value is min(a,2c).

For w = (1,1,0) the square base is replaced by its diagonals, and d = min(√2 a, c). For w = (1,0,1) or (0,1,1) one axis of length a is unaffected and the vector (0,0,2) is present, so d ≤ min(a,2c).

There remains w = (1,1,1), which keeps the vectors with m₁ + m₂ + m₃ even. Either two components are odd or none is. In the first case the length is at least √2 a or √(a²+c²), depending on which two are odd. In the second case some component is at least 2 in magnitude, and the length is at least 2a or 2c. All these lengths occur, and 2a exceeds √2 a, so

d = min(√2 a, √(a²+c²), 2c).

This is the largest value among the seven. It is not below min(√2 a, c), because √(a²+c²) and 2c both exceed c. It is not below min(a,2c), because √2 a and √(a²+c²) both exceed a.

Now compare it with the best diagonal value. If c > a/2, the latter is a, and each of the three lengths in the new minimum is larger than a. The nondiagonal cell wins strictly. If c ≤ a/2, the best diagonal value is 2c. Every superlattice of index 2 contains (0,0,2), of length 2c, so no cell can do better. The condition c > a/2 is therefore necessary and sufficient for N = 2.

For rutile c/a = 0.652. The best diagonal distance is 0.460 nm, and the tilted one is √(0.46² + 0.30²) = 0.549 nm.

**The same trick with larger blocks**

Group the primitive cells into blocks of p × p × q and place images on every second block, in the three-dimensional checkerboard pattern just found. Here p and q are block dimensions, no longer entries of H. The block edges are pa, pa and qc, and each supercell holds two blocks:

N = 2p²q, V = 2(pa)²(qc).

With x = qc/(pa), the previous result becomes

d = pa · min(√2, √(1+x²), 2x), V^(1/3) = pa · (2x)^(1/3).

If d exceeds V^(1/3), this cell beats every diagonal cell of the same N, however N is factorized. Cubing both sides gives three conditions, one for each member of the minimum:

2√2 > 2x, so x < √2
(1+x²)^(3/2) > 2x
8x³ > 2x, so x > 1/2.

The middle condition holds for every x. Squaring it and setting y = x² gives (1+y)³ − 4y = 1 − y + 3y² + y³ > 0. This is true for y > 0, because 3y² − y + 1 has the negative discriminant 1 − 12 and so has no real root. The checkerboard thus beats all diagonal cells whenever

1/2 < qc/(pa) < √2.

Suitable blocks exist for every ratio c/a. If c/a lies between 1/2 and √2, take p = q = 1. If c/a ≤ 1/2, take p = 1 and increase q: x grows in steps of at most 1/2, less than the interval's width of 0.91, so it cannot jump across. If c/a ≥ √2, take q = 1 and the first p for which x < √2. The preceding value, p−1, gave at least √2, so x ≥ √2(p−1)/p ≥ √2/2, which lies above 1/2. For c/a = 3 this gives p = 3, x = 1 and N = 18. Multiplying p and q by the same integer leaves x unchanged, so the winning sizes continue without end.

Two limits show what the pattern achieves. At x = 1 the images form a face-centred cubic lattice, with d/V^(1/3) = √2/2^(1/3) = 1.122. At x = 1/√2 they form a body-centred cubic lattice, with d/V^(1/3) = √1.5/2^(1/6) = 1.091. At the ends of the interval, x = 1/2 and x = √2, the ratio falls to 1 and the argument no longer guarantees a gain. The condition is sufficient, not necessary: a nondiagonal cell may also win outside it, because the diagonal cells often fall well short of V^(1/3).

**Rutile with 144 atoms**

The primitive cell has volume 0.46² × 0.30 = 0.06348 nm³ and six atoms. For N = 24, V = 1.5235 nm³ and V^(1/3) = 1.151 nm. Blocks of 2 × 2 × 3 have edges 0.92, 0.92 and 0.90 nm, so x = 0.978 and the images are almost face-centred cubic. Their distance is

d = √(0.92² + 0.90²) = √1.6564 = 1.287 nm.

The search over all 2015 forms finds this cell as the sole optimum:

row 1 = (2, 0, 3)
row 2 = (0, 2, 3)
row 3 = (0, 0, 6).

It has the content of a 2 × 2 × 6 box, stacked with a shift of three cells along c. The shift removes the short vector. For m = (2,0,0), of length 0.92 nm, the membership rule gives n₁ = 1, n₂ = 0 and n₃ = −3/6, which is not an integer. An equivalent and more compact set of edges is (2,0,3), (2,0,−3) and (0,2,3), each 1.287 nm long.

The diagonal competitor with the fewest nearest images is 2 × 3 × 4, with edges 0.92, 1.38 and 1.20 nm. The gain in distance is 1.287/0.920 = 1.40. The tilted superlattice also keeps all 16 point operations of the tetragonal lattice, while the diagonal one keeps 8. These are counts for the lattice alone: with an oxygen vacancy in rutile only the operations of its site survive, 4 in the tilted cell and 2 in the diagonal one.

The gain depends strongly on N. The distances below are in nm.

N = 8: diagonal 0.600, best 0.885
N = 12: diagonal 0.900, best 0.920
N = 16: diagonal 0.920, best 1.098
N = 24: diagonal 0.920, best 1.287
N = 32: diagonal 0.920, best 1.367
N = 36: diagonal 1.200, best 1.367

At N = 12 the diagonal cell 2 × 2 × 3 is already nearly cubic, and tilting adds 2 %. For this c/a some nondiagonal cell wins strictly at every N from 2 to 36. The step from 32 to 36 adds atoms without adding distance, and N = 30 already reaches the same 1.367 nm. The best distance does not even grow steadily with N: it is 1.191 nm at N = 25 and 1.287 nm at N = 31. It pays to scan a range of N.

Suppose that d must be at least 1.2 nm. A diagonal cell then needs three repeats along each a and four along c, which makes 36 primitive cells and 216 atoms. The full search meets the target first at N = 24, with 144 atoms. The count of 36 rests on 4c being exactly 1.2 nm for the rounded c. With the measured a ≈ 0.459 nm and c ≈ 0.296 nm the diagonal cell needs five repeats along c, or 45 primitive cells, while N = 24 still suffices, with d = 1.277 nm.

**What a larger distance does not cure**

The criterion is geometric, and the energy of a charged defect does not follow it in every respect. Consider a vacancy of charge Q = +2e as a point charge in a medium with principal permittivities εᵢ, neutralized by a uniform background. The potential φ of one charge obeys

Σᵢ εᵢ ∂²φ/∂xᵢ² = −Q δ(x)/ε₀.

Set xᵢ = √εᵢ x′ᵢ. Each term on the left becomes ∂²φ/∂x′ᵢ², and δ(x) = δ(x′)/√(det ε). This is the ordinary Poisson equation with the charge divided by √(det ε), on a lattice whose lengths are divided by √εᵢ. Let ξ be the potential at a unit charge due to all its images and the background in the scaled lattice, with 1/r as the potential of a unit charge. Since the images grow together with the charge, building it up from zero gives a factor 1/2:

E = Q²ξ/(8πε₀ √(det ε)).

The sum of 1/R over the images alone diverges, and with the background included, cell by cell, its value in general still depends on the shape of the region summed. For a simple cubic lattice the shape does not matter, but the potential so obtained has a nonzero mean over the cell. Requiring the potential to average to zero over the cell fixes the value in either case. Ewald's method splits 1/r into erfc(ηr)/r, summed over images, and erf(ηr)/r, summed over reciprocal vectors G. With V′ the scaled cell volume,

ξ = Σ erfc(ηR)/R + (4π/V′) Σ exp(−G²/4η²)/G² − 2η/√π − π/(η²V′).

Both sums omit zero. The third term removes the charge's own smooth part, erf(ηr)/r at r = 0. The fourth removes the mean of the short-range part, whose integral over space is π/η².

In an isotropic medium ξV^(1/3) is −2.837 for a simple cubic lattice and −2.888 for a face-centred one. Of these two lattices, compared at equal volume, the one with the larger d has the slightly larger image energy in magnitude. The rutile cells behave likewise. With rough static permittivities of 90 across c and 170 along it, E is −0.065 eV for the tilted cell and −0.059 eV for the diagonal one. If the ions are held fixed and only the electrons screen, with rough values of 7 and 8, the energies are −0.99 and −0.93 eV. In this point-charge model −E must be added to the computed energy, whichever cell is used. It is only the leading term: a charge of finite extent adds a term proportional to 1/V. For a Gaussian charge exp(−r²/2σ²) with σ = 0.2 nm and an isotropic permittivity of 7.3, the image energy of the tilted cell is −0.86 eV instead of −0.99 eV.

For an s-like defect state with an isotropic mass the wave-function overlap does improve, though less than the distance suggests. As a model, let the coupling between a defect state and its image fall as exp(−R/λ), with λ = ħ/√(2mD). For a depth D = 1 eV and the free electron mass, λ = 0.195 nm. For such a state the coupling has the same sign in every direction, and at the zone centre all couplings add in phase, so the level shift is proportional to Σ exp(−R/λ) over the images. This sum is 0.0169 for the tilted cell and 0.0273 for the diagonal one, a reduction by a factor of 1.6. Each nearest image counts far less than before, but there are eight at 1.287 nm and four more at √2 × 0.92 = 1.301 nm, against two at 0.920 nm. More localized states gain more and shallow ones little: the factor is 2.9 for D = 2 eV, 1.2 for 0.5 eV and 1.04 for 0.2 eV. At 0.2 eV the sum itself is close to 1, so the couplings are no longer small and the model shows only a trend. A mass that depends on direction can make 2 × 2 × 6 the best diagonal rival: at 1 eV, illustrative masses of 1.3 across c and 0.65 along it, in units of the free mass, give a factor of 1.5 against that cell, and masses of 10 and 1 give no gain. It also depends on the assumed form of the coupling: at 1 eV an extra factor 1/R raises it to 2.1, and a factor 1 + R/λ lowers it to 1.4. For p- or d-like states the couplings change sign with direction and partly cancel, so the shift at the zone centre need not be smaller in the tilted cell.

**Against a real memory oxide**

Rutile TiO₂ is used in resistive memories, where oxygen vacancies take part in switching. The lattice values above are typical of the bulk. Changing c by −2 % or +2 %, more than heating by a few hundred kelvin would do, leaves the chosen cell optimal and moves its advantage over the best diagonal cell from 1.40 to 1.39 or 1.41. If distances are measured in the scaled lattice of the static permittivity, the cell is still optimal, but its advantage falls to 1.23. Thin films can have a lower permittivity than the bulk; halving all its components doubles E, to −0.13 eV.

The assumption most at risk in a device is isolation itself. One vacancy per 1.5235 nm³ is already 6.6 × 10²⁰ cm⁻³, or one in 96 oxygen sites. In a conducting filament with 10²¹ vacancies per cm³, the inverse cube root of the density is 1 nm, against 1.15 nm for the cell. That density is only 1.5 times the one in the optimized cell, which is therefore an approximation to the dilute limit only after image corrections, of which the point-charge term above is the leading one for a charged vacancy. Filaments of the Magnéli phase Ti₄O₇, with one oxygen in eight missing, correspond to about 8 × 10²¹ cm⁻³ and a spacing near 0.5 nm, in an ordered structure that is no longer rutile with point vacancies. Interactions between vacancies need cells that contain several of them.
